# A failing check and its repair

Subject: Exact ground-state embedding of a fragment by the Schmidt decomposition.

```python
# Result under test: if |Psi> is a ground state of H on A (x) E, with
# dim A = m and dim E = n, then r <= min(m, n) orthonormal environment
# states b_k (the bath) suffice: H projected on A (x) span{b_k} has |Psi>
# as a ground state with the same energy.
# Symbols: M[a, i] = amplitudes of Psi (a: fragment, i: environment),
# p_k = Schmidt weights = eigenvalues of rho_A = M M^dagger.
# Lattice example: open Hubbard chain, hopping t, repulsion U,
# chemical potential mu = U/2; energies in units of t.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh

rng = np.random.default_rng(7)
CUT = 1e-12  # weights below this are rounding noise


def schmidt_bath(psi, m):
    """Weights and bath states (columns) from the fragment density matrix."""
    M = psi.reshape(m, -1)
    p, u = np.linalg.eigh(M @ M.conj().T)
    beta = u.conj().T @ M
    keep = p > CUT
    return p[keep], (beta[keep] / np.sqrt(p[keep])[:, None]).T


def embed(H, bath, m):
    """Isometry onto A (x) bath and the projected Hamiltonian."""
    B = np.kron(np.eye(m), bath)
    return B, B.conj().T @ (H @ B)


def environment_weights(psi, m):
    """Nonzero eigenvalues of the n x n environment density matrix."""
    M = psi.reshape(m, -1)
    w = np.linalg.eigvalsh(M.T @ M.conj())
    return w[w > CUT]


def random_unitary(d):
    z = rng.normal(size=(d, d)) + 1j * rng.normal(size=(d, d))
    return np.linalg.qr(z)[0]


# ---- general complex Hamiltonians, with m < n and m > n ----
for m, n in [(3, 7), (7, 3)]:
    z = rng.normal(size=(m * n, m * n)) + 1j * rng.normal(size=(m * n, m * n))
    H = z + z.conj().T
    e, v = np.linalg.eigh(H)
    p, bath = schmidt_bath(v[:, 0], m)
    assert len(p) == min(m, n)
    assert np.allclose(bath.conj().T @ bath, np.eye(len(p)), atol=1e-9)
    B, h = embed(H, bath, m)
    x, y = np.linalg.eigh(h)
    assert abs(x[0] - e[0]) < 1e-9
    assert abs(abs(np.vdot(v[:, 0], B @ y[:, 0])) - 1) < 1e-9
    assert np.all(x >= e[:len(x)] - 1e-9)  # min-max ordering of levels

# ---- degenerate ground level: only the chosen state must survive ----
Q = random_unitary(21)
levels = np.array([0.0, 0.0] + list(range(1, 20)))
H = (Q * levels) @ Q.conj().T
p, bath = schmidt_bath(Q[:, 0], 3)
B, h = embed(H, bath, 3)
deg = np.linalg.eigvalsh(h)
assert np.linalg.norm(h @ (B.conj().T @ Q[:, 0])) < 1e-9
assert abs(deg[0]) < 1e-9 and deg[1] > 1e-3


# ---- Hubbard chain; sites listed in 'order', fragment sites first ----
def mode_operators(order):
    """Annihilators c[site, spin] with fermionic signs (Jordan-Wigner)."""
    a = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    z = sp.diags([1.0, -1.0])
    total = 2 * len(order)
    c = {}
    for pos, site in enumerate(order):
        for spin in (0, 1):
            k = 2 * pos + spin
            op = sp.identity(1)
            for _ in range(k):
                op = sp.kron(op, z)
            op = sp.kron(op, a)
            c[site, spin] = sp.kron(
                op, sp.identity(2 ** (total - k - 1))).tocsr()
    return c


def hubbard(c, L, t, U):
    num = {key: (op.T @ op).tocsr() for key, op in c.items()}
    H = sp.csr_matrix(c[0, 0].shape)
    for s in range(L):
        H = H + U * num[s, 0] @ num[s, 1] - U / 2 * (num[s, 0] + num[s, 1])
        if s < L - 1:
            for spin in (0, 1):
                hop = c[s, spin].T @ c[s + 1, spin]
                H = H - t * (hop + hop.T)
    return H.tocsr(), num


def lowest(H):
    e, v = eigsh(H, k=2, which="SA", v0=rng.normal(size=H.shape[0]))
    i = np.argsort(e)
    return e[i], v[:, i[0]]


L, t, U = 6, 1.0, 4.0
# builder checked against the closed form of the two-site chain
Hd, _ = hubbard(mode_operators([0, 1]), 2, t, U)
dimer = (U - np.sqrt(U**2 + 16 * t**2)) / 2 - U
assert abs(np.linalg.eigvalsh(Hd.toarray())[0] - dimer) < 1e-10

m = 4
c = mode_operators([2, 0, 1, 3, 4, 5])  # fragment: third site
H, num = hubbard(c, L, t, U)
n = H.shape[0] // m
e, psi = lowest(H)
assert e[1] - e[0] > 1e-3  # unique ground state
N = psi @ (sum(num.values()) @ psi)
assert abs(N - L) < 1e-9

p, bath = schmidt_bath(psi, m)
assert np.allclose(bath.T @ bath, np.eye(len(p)), atol=1e-9)
pE = environment_weights(psi, m)
assert len(pE) == len(p) and np.allclose(pE, p, atol=1e-11)

# site density matrix is diagonal; weights follow from double occupancy
M = psi.reshape(m, n)
rho = M @ M.T
assert np.max(np.abs(rho - np.diag(np.diag(rho)))) < 1e-9
D = num[2, 0] @ num[2, 1]
d = psi @ (D @ psi)
assert np.allclose(p, np.sort([d, d, 0.5 - d, 0.5 - d]), atol=1e-9)

B, h = embed(H, bath, m)
x, y = np.linalg.eigh(h)
g = y[:, 0]
overlap = abs(psi @ (B @ g))
assert abs(x[0] - e[0]) < 1e-9 and abs(overlap - 1) < 1e-9
assert x[1] > e[1] + 1e-3  # excited level is not reproduced here

d_emb = g @ (B.T @ (D @ B)) @ g
S = {s: (num[s, 0] - num[s, 1]) / 2 for s in range(L)}
SS = S[0] @ S[1]  # both sites lie in the environment
ss = psi @ (SS @ psi)
ss_emb = g @ (B.T @ (SS @ B)) @ g
assert abs(d_emb - d) < 1e-8 and abs(ss_emb - ss) < 1e-8

# removing any one bath state must raise the energy
cond = (M / np.linalg.norm(M, axis=1)[:, None]).T
drop = []
for a in range(m):
    small = np.delete(cond, a, axis=1)
    drop.append(np.linalg.eigvalsh(embed(H, small, m)[1])[0])
assert min(drop) > e[0] + 1e-4

# baths that do not come from the exact ground state
rand = np.linalg.qr(rng.normal(size=(n, m)))[0]
e_rand = np.linalg.eigvalsh(embed(H, rand, m)[1])[0]
H0, _ = hubbard(c, L, t, 0.0)
e0, psi0 = lowest(H0)
band = -2 * t * np.cos(np.arange(1, L + 1) * np.pi / (L + 1))
assert abs(e0[0] - 2 * band[band < 0].sum()) < 1e-9
_, bath0 = schmidt_bath(psi0, m)
e_free = np.linalg.eigvalsh(embed(H, bath0, m)[1])[0]
e_trial = psi0 @ (H @ psi0)
assert e_rand > e[0] + 1e-3
assert e[0] + 1e-3 < e_free <= e_trial + 1e-9

# two-site fragment: third and fourth site
m2 = 16
H2, _ = hubbard(mode_operators([2, 3, 0, 1, 4, 5]), L, t, U)
f, phi = lowest(H2)
assert abs(f[0] - e[0]) < 1e-9  # mode order does not change the energy
p2, bath2 = schmidt_bath(phi, m2)
pE2 = environment_weights(phi, m2)
assert len(pE2) == len(p2) and np.allclose(pE2, p2, atol=1e-11)
B2, h2 = embed(H2, bath2, m2)
x2, y2 = np.linalg.eigh(h2)
assert abs(x2[0] - f[0]) < 1e-8
assert abs(abs(phi @ (B2 @ y2[:, 0])) - 1) < 1e-8

print(f"Sites L = {L}; hopping t = {t:.1f}; U = {U:.1f} t; mu = {U/2:.1f} t")
print(f"Full Fock-space dimension: {H.shape[0]}")
print(f"Mean particle number in the ground state: {N:.6f}")
print("-- one-site fragment (third site) --")
print(f"Fragment dimension m = {m}, environment dimension n = {n}")
print(f"Number of bath states r = {len(p)}, embedded dimension = {len(x)}")
print("Schmidt weights p_k:", " ".join(f"{q:.6f}" for q in p[::-1]))
print("Site-state probabilities (empty, down, up, double):",
      " ".join(f"{q:.6f}" for q in np.diag(rho)))
print(f"Ground energy, full:      {e[0]:.8f} t")
print(f"Ground energy, embedded:  {x[0]:.8f} t")
print(f"Overlap of embedded and full ground state: {overlap:.10f}")
print(f"Double occupancy, full:     {d:.8f}")
print(f"Double occupancy, embedded: {d_emb:.8f}")
print(f"<Sz Sz> sites 1,2, full:     {ss:.8f} hbar^2")
print(f"<Sz Sz> sites 1,2, embedded: {ss_emb:.8f} hbar^2")
print(f"First excitation energy, full:     {e[1]-e[0]:.6f} t")
print(f"First excitation energy, embedded: {x[1]-x[0]:.6f} t")
print("-- baths that fail (lowest embedded energy) --")
for name, val in zip(["empty", "down", "up", "double"], drop):
    print(f"Bath partner of '{name}' removed: {val:.6f} t")
print(f"Four random bath states: {e_rand:.6f} t")
print(f"Bath from the U = 0 ground state: {e_free:.6f} t")
print(f"Energy expectation of the U = 0 ground state: {e_trial:.6f} t")
print("-- two-site fragment (third and fourth site) --")
print(f"Fragment dimension m = {m2}, environment dimension n = {len(phi)//m2}")
print(f"Number of bath states r = {len(p2)}, embedded dimension = {len(x2)}")
print(f"Largest and smallest weight: {p2[-1]:.6f} {p2[0]:.3e}")
print(f"Ground energy, embedded: {x2[0]:.8f} t")
print("-- degenerate test: random 21-state H, m = 3, two levels at 0 --")
print(f"Second embedded level (arbitrary energy unit): {deg[1]:.4f}")
print("PASS")
```

It runs past its time limit of 60 s. Output so far:

```
Killed
```

The author's reading of the failure: The program built its fermion operators by repeated calls to scipy's sparse Kronecker product, which stores small factors such as diag(1, −1) as full blocks, zeros included. From reading the code, I conclude that these stored zeros multiplied until the 4096 × 4096 operators of the last modes stored about a quarter of all their entries, and that the products of these operators took the run past its time limit. The operators are now built directly from the occupation bits, with at most one stored entry per basis state, and a new test checks their anticommutation relations. The physics, the tested quantities and all tolerances are unchanged.

Diff:

```diff
@@ -69,18 +69,24 @@
 # ---- Hubbard chain; sites listed in 'order', fragment sites first ----
 def mode_operators(order):
-    """Annihilators c[site, spin] with fermionic signs (Jordan-Wigner)."""
-    a = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
-    z = sp.diags([1.0, -1.0])
+    """Annihilators c[site, spin] in the occupation-bit basis.
+
+    The first mode is the most significant bit; the sign counts the
+    occupied modes that precede the one being emptied.
+    """
     total = 2 * len(order)
+    dim = 2 ** total
+    states = np.arange(dim)
     c = {}
     for pos, site in enumerate(order):
         for spin in (0, 1):
-            k = 2 * pos + spin
-            op = sp.identity(1)
-            for _ in range(k):
-                op = sp.kron(op, z)
-            op = sp.kron(op, a)
-            c[site, spin] = sp.kron(
-                op, sp.identity(2 ** (total - k - 1))).tocsr()
+            bit = total - 1 - (2 * pos + spin)
+            start = states[(states >> bit) & 1 == 1]
+            before = np.zeros(len(start), dtype=int)
+            for higher in range(bit + 1, total):
+                before += (start >> higher) & 1
+            sign = 1.0 - 2.0 * (before % 2)
+            end = start - 2 ** bit
+            c[site, spin] = sp.csr_matrix((sign, (end, start)),
+                                          shape=(dim, dim))
     return c
 
@@ -90,5 +96,5 @@
     H = sp.csr_matrix(c[0, 0].shape)
     for s in range(L):
-        H = H + U * num[s, 0] @ num[s, 1] - U / 2 * (num[s, 0] + num[s, 1])
+        H = H + U * (num[s, 0] @ num[s, 1]) - U / 2 * (num[s, 0] + num[s, 1])
         if s < L - 1:
             for spin in (0, 1):
@@ -105,6 +111,13 @@
 
 L, t, U = 6, 1.0, 4.0
+# operators checked against the fermion anticommutation relations
+c2 = mode_operators([0, 1])
+for k1, op1 in c2.items():
+    for k2, op2 in c2.items():
+        a1, a2 = op1.toarray(), op2.toarray()
+        assert np.allclose(a1 @ a2 + a2 @ a1, 0)
+        assert np.allclose(a1 @ a2.T + a2.T @ a1, (k1 == k2) * np.eye(16))
 # builder checked against the closed form of the two-site chain
-Hd, _ = hubbard(mode_operators([0, 1]), 2, t, U)
+Hd, _ = hubbard(c2, 2, t, U)
 dimer = (U - np.sqrt(U**2 + 16 * t**2)) / 2 - U
 assert abs(np.linalg.eigvalsh(Hd.toarray())[0] - dimer) < 1e-10
```

After the repair:

```
Sites L = 6; hopping t = 1.0; U = 4.0 t; mu = 2.0 t
Full Fock-space dimension: 4096
Mean particle number in the ground state: 6.000000
-- one-site fragment (third site) --
Fragment dimension m = 4, environment dimension n = 1024
Number of bath states r = 4, embedded dimension = 16
Schmidt weights p_k: 0.401871 0.401871 0.098129 0.098129
Site-state probabilities (empty, down, up, double): 0.098129 0.401871 0.401871 0.098129
Ground energy, full:      -15.09256532 t
Ground energy, embedded:  -15.09256532 t
Overlap of embedded and full ground state: 1.0000000000
Double occupancy, full:     0.09812878
Double occupancy, embedded: 0.09812878
<Sz Sz> sites 1,2, full:     -0.17902281 hbar^2
<Sz Sz> sites 1,2, embedded: -0.17902281 hbar^2
First excitation energy, full:     0.401069 t
First excitation energy, embedded: 1.202750 t
-- baths that fail (lowest embedded energy) --
Bath partner of 'empty' removed: -14.563549 t
Bath partner of 'down' removed: -14.563549 t
Bath partner of 'up' removed: -14.563549 t
Bath partner of 'double' removed: -14.563549 t
Four random bath states: -7.216706 t
Bath from the U = 0 ground state: -13.376418 t
Energy expectation of the U = 0 ground state: -12.987918 t
-- two-site fragment (third and fourth site) --
Fragment dimension m = 16, environment dimension n = 256
Number of bath states r = 16, embedded dimension = 256
Largest and smallest weight: 0.759554 6.650e-04
Ground energy, embedded: -15.09256532 t
-- degenerate test: random 21-state H, m = 3, two levels at 0 --
Second embedded level (arbitrary energy unit): 4.7931
PASS
```
